**Contact hyperfine coupling from smooth and all-electron spin densities**

The coupling is $A=\mu_0g_e\mu_Bg_n\mu_N\rho_s(0)/(3hS)$, where $\rho_s(0)$ is the all-electron spin density at the nucleus, $S$ the total spin and $g_e,g_n$ the electron and nuclear g factors. The program asserts the contact-field factor $2/3$ by Biot–Savart integration and checks the hydrogen density and coupling. For C and Si atoms in an outer wall, it asserts that the smooth density is below 20% of the all-electron value and that two-wave reconstruction agrees within 2%, for three core radii each. In the $sp^3$ quintets, reconstruction must agree with the all-electron valence density within 8%; the output shows about 0.5%. The first-order core response is asserted against self-consistent core densities in both quintets and triplets. A Gaussian-basis LSDA calculation must reproduce the total carbon quintet spin density within 2%. The output gives smooth valence couplings of 8.5 MHz for $^{13}$C and −1.1 MHz for $^{29}$Si, against all-electron totals of 802 and −1055 MHz. These are free-atom results with rough nuclear g factors, not couplings of a SiC defect.

## Check in Python

```python
"""Contact hyperfine coupling: smooth versus all-electron spin density.

Result under test:
  A = (mu0/3) g_e mu_B g_n mu_N rho_s(0) / (S h),
where rho_s is the all-electron spin density, S the total spin and g_n the
nuclear g factor. A smooth pseudo wave does not give rho_s(0). Its valence
part is restored by
  psi(0) = smooth(0) + sum_i [phi_i(0)-smooth_i(0)] <p_i|smooth>.
Exchange splitting also spin-polarizes the core.
Radial functions are u(r)=r R(r); internal units are Hartree atomic units.
C and Si are free, spherical LSDA atoms, not a SiC defect calculation.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi
from pyscf import dft, gto, lib, scf

lib.num_threads(1)
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
DENSITY_NM = BOHR_NM ** -3
MU_B = const.physical_constants["Bohr magneton"][0]
MU_N = const.physical_constants["nuclear magneton"][0]
G_E = abs(const.physical_constants["electron g factor"][0])
G_P = const.physical_constants["proton g factor"][0]


def coupling(g_n, density, spin):
    """Contact coupling in MHz; density is in inverse cubic bohr."""
    density_si = density / (BOHR_NM * 1e-9) ** 3
    energy = const.mu_0 / 3 * G_E * MU_B * g_n * MU_N * density_si / spin
    return energy / const.h * 1e-6


def lobatto(n):
    """Legendre-Lobatto nodes, weights and differentiation matrix."""
    x = np.concatenate(([-1.0], roots_jacobi(n - 1, 1, 1)[0], [1.0]))
    p = eval_legendre(n, x)
    weight = 2 / (n * (n + 1) * p ** 2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    diff = p[:, None] / p[None, :] / gap
    np.fill_diagonal(diff, 0.0)
    diff[0, 0] = -n * (n + 1) / 4
    diff[-1, -1] = n * (n + 1) / 4
    return x, weight, diff


# Radial grid, dense near the nucleus, with zero boundary values for u.
x, weight, diff = lobatto(120)
R_MAX, SCALE = 25.0, 1.0
shift = 2 * SCALE / R_MAX
r = SCALE * (1 + x) / (1 - x + shift)
jac = SCALE * (2 + shift) / (1 - x + shift) ** 2
stiff = diff.T @ ((weight / jac)[:, None] * diff)
ri = r[1:-1]
mass = (weight * jac)[1:-1]
kinetic = 0.5 * stiff[1:-1, 1:-1] / np.sqrt(np.outer(mass, mass))


def states(potential, angular):
    """All radial eigenstates in the finite discretized space."""
    h = kinetic + np.diag(potential + angular * (angular + 1) / (2 * ri**2))
    energy, vector = np.linalg.eigh(h)
    wave = np.zeros((len(r), len(energy)))
    wave[1:-1] = vector / np.sqrt(mass)[:, None]
    return energy, wave


def slope(wave):
    """R(0)=u'(0)."""
    return diff[0] @ wave / jac[0]


def contact(wave):
    return slope(wave) ** 2 / (4 * np.pi)


def solve_atom(z, occupations):
    """Spherical LSDA; occupations are (s list, p list) for each spin."""
    start = -(1 + (z - 1) * np.exp(-z ** (1 / 3) * ri)) / ri
    potential = [start.copy(), start.copy()]
    old = None
    electrons = sum(sum(s) + sum(p) for s, p in occupations)
    for iteration in range(400):
        radial_density, levels, s_states = [], [], []
        for spin in range(2):
            es, us = states(potential[spin], 0)
            ep, up = states(potential[spin], 1)
            s_occ, p_occ = occupations[spin]
            density = us[1:-1, :len(s_occ)] ** 2 @ np.array(s_occ)
            if p_occ:
                density += up[1:-1, :len(p_occ)] ** 2 @ np.array(p_occ)
            radial_density.append(density)
            levels.extend(es[:len(s_occ)])
            levels.extend(ep[:len(p_occ)])
            s_states.append((es, us))
        levels = np.array(levels)
        if old is not None and np.max(abs(levels - old)) < 1e-9:
            return {"v": potential, "s": s_states}
        old = levels
        source = mass * sum(radial_density) / ri
        source -= stiff[1:-1, -1] * electrons
        hartree = np.linalg.solve(stiff[1:-1, 1:-1], source) / ri
        rho = [np.maximum(d / (4 * np.pi * ri**2), 1e-25)
               for d in radial_density]
        vxc = dft.libxc.eval_xc("lda,vwn", (rho[0], rho[1]), spin=1)[1][0]
        for spin in range(2):
            new = -z / ri + hartree + vxc[:, spin]
            potential[spin] = 0.6 * potential[spin] + 0.4 * new
    raise RuntimeError("atomic self-consistency was not reached")


xs, ws, ds = lobatto(50)


def sphere_wave(radius, potential, energy):
    """Regular s solution in a sphere, scaled to u(radius)=1."""
    j = radius / 2
    k = ds.T @ ((ws / j)[:, None] * ds)
    h = 0.5 * k[1:-1, 1:-1] + np.diag(ws[1:-1] * j * (potential - energy))
    u = np.zeros(len(xs))
    u[-1] = 1.0
    u[1:-1] = np.linalg.solve(h, -0.5 * k[1:-1, -1])
    return u, ds[0] @ u / j


def make_pseudo(z, atom, valence, target_radius):
    """Norm-conserving s potential and two pairs of partial waves."""
    v = atom["v"][0]
    energies, waves = atom["s"][0]
    energy, u = energies[valence], waves[:, valence].copy()
    ic = int(np.argmin(abs(r - target_radius)))
    rc = r[ic]
    u *= np.sign(u[ic])
    rv = CubicSpline(np.r_[0.0, ri], np.r_[-z, ri * v])
    v_c = rv(rc) / rc
    dv_c = rv(rc, 1) / rc - rv(rc) / rc**2
    log_slope = (diff[ic] @ u / jac[ic]) / u[ic]
    curvature = 2 * (v_c - energy)
    wanted = [np.log(u[ic] / rc), log_slope - 1 / rc,
              curvature - log_slope**2 + 1 / rc**2,
              2 * dv_c - 2 * log_slope * (curvature - log_slope**2)
              - 2 / rc**3]
    matrix = np.zeros((4, 4))
    for order in range(4):
        for k in range(4):
            poly = Polynomial.basis(2 * k)
            matrix[order, k] = (poly.deriv(order) if order else poly)(rc)
    even = np.linalg.solve(matrix, wanted)
    coefficients = np.zeros(7)
    coefficients[::2] = even
    base = Polynomial(coefficients)
    bump = Polynomial([1.0, 0.0, -1 / rc**2]) ** 4
    s = rc * (1 + xs) / 2
    sm = ws * rc / 2
    v_all = rv(s[1:-1]) / s[1:-1]
    first, _ = sphere_wave(rc, v_all, energy)
    norm = u[ic] ** 2 * np.sum(sm * first**2)

    def norm_error(c):
        return np.sum(sm * s**2 * np.exp(2 * (base + c * bump)(s))) - norm

    p = base + brentq(norm_error, -80, 80) * bump

    def inside_potential(q):
        return energy + 0.5 * (p.deriv(2)(q) + p.deriv()(q) ** 2
                               + 2 * p.deriv()(q) / q)

    v_smooth = v.copy()
    inside = ri <= rc + 1e-12
    v_smooth[inside] = inside_potential(ri[inside])
    e_test, u_test = states(v_smooth, 0)
    assert abs(e_test[0] - energy) < 2e-4
    formula_density = np.exp(2 * p(0.0)) / (4 * np.pi)
    assert abs(contact(u_test[:, 0]) / formula_density - 1) < 0.01
    all_slopes, smooth_waves, smooth_slopes = [], [], []
    for e in (energy, energy + 0.3):
        _, a = sphere_wave(rc, v_all, e)
        w, b = sphere_wave(rc, inside_potential(s[1:-1]), e)
        all_slopes.append(a)
        smooth_waves.append(w)
        smooth_slopes.append(b)
    return {"rc": rc, "v": v_smooth, "s": s, "m": sm,
            "all": np.array(all_slopes), "waves": np.array(smooth_waves),
            "smooth": np.array(smooth_slopes),
            "free": contact(u_test[:, 0])}


def reconstruct(pseudo, wave, count):
    """Restored contact density using count partial waves."""
    u = CubicSpline(r, wave)(pseudo["s"])
    basis = pseudo["waves"][:count]
    overlap = (basis * pseudo["m"]) @ basis.T
    amount = np.linalg.solve(overlap, basis @ (pseudo["m"] * u))
    correction = amount @ (pseudo["all"] - pseudo["smooth"])[:count]
    return (slope(wave) + correction) ** 2 / (4 * np.pi)


def core_response(atom, core_count):
    """First-order core spin density from the exchange splitting."""
    average = 0.5 * (atom["v"][0] + atom["v"][1])
    splitting = atom["v"][0] - atom["v"][1]
    energy, wave = states(average, 0)
    origin = slope(wave)
    total = 0.0
    for c in range(core_count):
        element = wave[1:-1].T @ (mass * splitting * wave[1:-1, c])
        others = np.arange(len(energy)) != c
        total += 2 * origin[c] * np.sum(
            origin[others] * element[others] / (energy[c] - energy[others]))
    return total / (4 * np.pi)


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


# Field of a spherical magnetization, from its bound current.
gx, gw = np.polynomial.legendre.leggauss(80)
rad = 7.5 * (gx + 1)[:, None]
cosine = gx[None, :]
px, pz = rad * np.sqrt(1 - cosine**2), rad * cosine
step = 1e-5


def magnetization(a, b):
    return np.exp(-2 * np.sqrt(a**2 + b**2)) / np.pi


gradient = (magnetization(px + step, pz)
            - magnetization(px - step, pz)) / (2 * step)
field = 0.5 * np.sum(7.5 * gw[:, None] * gw * (-px * gradient) / rad)
field_ratio = field / magnetization(0.0, 0.0)
assert abs(field_ratio - 2 / 3) < 1e-4
show("Contact field B/(mu0 M)", field_ratio, "(dimensionless)")

# Hydrogen tests both the radial solver and the size of the coupling.
h_energy, h_wave = states(-1 / ri, 0)
h_density = contact(h_wave[:, 0])
assert abs(h_energy[0] + 0.5) < 1e-7
assert abs(h_density * np.pi - 1) < 1e-6
h_coupling = coupling(G_P, h_density, 0.5)
assert abs(h_coupling / 1420 - 1) < 0.01  # rough measured size
show("H contact coupling", h_coupling, "MHz")

# Rough nuclear g factors are model inputs, not precision data.
cases = [
    ("C", 6, 1, 1.4, (1.1, 1.3, 1.5), [], []),
    ("Si", 14, 2, -1.1, (1.7, 1.9, 2.1), [1], [3]),
]
carbon = {}
for name, z, core, g_n, radii, extra_s, core_p in cases:
    s_core = [1] + extra_s
    s_full = s_core + [1]
    reference = solve_atom(z, [(s_full, core_p + [1]),
                               (s_full, core_p + [1])])
    triplet = solve_atom(z, [(s_full, core_p + [2]),
                             (s_full, core_p)])
    quintet = solve_atom(z, [(s_full, core_p + [3]),
                             (s_core, core_p)])
    e_free = reference["s"][0][0][core]
    free = contact(reference["s"][0][1][:, core])
    show(f"{name} nuclear g factor (rough input)", g_n, "(dimensionless)")
    show(f"{name} valence s energy", e_free * HARTREE_EV, "eV")
    show(f"{name} free valence s density, all-electron",
         free * DENSITY_NM, "nm^-3")

    pseudos = [make_pseudo(z, reference, core, q) for q in radii]
    wall = 0.2 * np.maximum(ri - max(q["rc"] for q in pseudos), 0) ** 3
    e_wall, u_wall = states(reference["v"][0] + wall, 0)
    target = contact(u_wall[:, core])
    show(f"{name} energy shift in outer wall",
         (e_wall[core] - e_free) * HARTREE_EV, "eV")
    show(f"{name} wall density, all-electron", target * DENSITY_NM, "nm^-3")
    smooth_values = []
    for pseudo in pseudos:
        wave = states(pseudo["v"] + wall, 0)[1][:, 0]
        smooth = contact(wave)
        one, two = reconstruct(pseudo, wave, 1), reconstruct(pseudo, wave, 2)
        assert smooth / target < 0.2
        assert abs(one / target - 1) < 0.20
        assert abs(two / target - 1) < 0.02
        smooth_values.append(smooth)
        print(f"{name} rc={pseudo['rc'] * BOHR_NM:.4f} nm; "
              f"smooth/one/two waves: {smooth * DENSITY_NM:.1f} / "
              f"{one * DENSITY_NM:.1f} / {two * DENSITY_NM:.1f} nm^-3")
    assert max(smooth_values) / min(smooth_values) > 1.05

    # The promoted atom supplies a second, spin-polarized environment.
    pseudo = pseudos[1]
    change = quintet["v"][0] - reference["v"][0]
    wave = states(pseudo["v"] + change, 0)[1][:, 0]
    restored = reconstruct(pseudo, wave, 2)
    up = contact(quintet["s"][0][1])
    down = contact(quintet["s"][1][1])
    valence = up[core]
    shells = up[:core] - down[:core]
    core_density = np.sum(shells)
    assert abs(restored / valence - 1) < 0.08
    predicted = core_response(quintet, core)
    assert abs(predicted - core_density) < 0.02 * np.sum(abs(shells))
    for label, density in (
            ("smooth valence", contact(wave)),
            ("reconstructed valence", restored),
            ("all-electron valence", valence),
            ("core polarization", core_density),
            ("core, first-order formula", predicted),
            ("all-electron total", valence + core_density)):
        show(f"{name} sp3 quintet, {label}",
             coupling(g_n, density, 2), "MHz")
    if name == "C":
        carbon = {"total": valence + core_density, "core": core_density}

    # With paired s shells, every contact contribution is polarization.
    up = contact(triplet["s"][0][1])
    down = contact(triplet["s"][1][1])
    shells = up[:core + 1] - down[:core + 1]
    predicted = core_response(triplet, core)
    assert abs(predicted - sum(shells[:core])) < 0.02 * sum(abs(shells[:core]))
    for label, density in (("valence s polarization", shells[core]),
                           ("core polarization", sum(shells[:core])),
                           ("total", sum(shells))):
        show(f"{name} s2p2 triplet, {label}",
             coupling(g_n, density, 1), "MHz")

    # Hydrogenic Dirac 1s estimate of the neglected relativistic scale.
    za = z * const.fine_structure
    gamma = np.sqrt(1 - za**2)
    inverse_square = quad(lambda q: q**(2 * gamma - 2) * np.exp(-2 * q),
                          0, np.inf)[0]
    norm = quad(lambda q: q**(2 * gamma) * np.exp(-2 * q), 0, np.inf)[0]
    small = (1 - gamma) / za
    factor = small * inverse_square / (norm * (1 + small**2) * za)
    assert abs(factor * gamma * (2 * gamma - 1) - 1) < 1e-5
    show(f"{name} hydrogenic 1s relativistic increase",
         100 * (factor - 1), "%", 3)

# Gaussian-basis LSDA checks the radial result; UHF sizes method dependence.
basis = [[0, [0.03 * 2.2**k, 1.0]] for k in range(23)]
basis += [[1, [0.04 * 2.3**k, 1.0]] for k in range(12)]
molecule = gto.M(atom="C 0 0 0", basis={"C": basis}, spin=4, verbose=0)
origin_ao = molecule.eval_gto("GTOval", np.zeros((1, 3)))[0]


def gaussian_contact(method):
    method.conv_tol = 1e-10
    method.kernel()
    assert method.converged
    dm = method.make_rdm1()
    total = origin_ao @ (dm[0] - dm[1]) @ origin_ao
    core_up = (origin_ao @ method.mo_coeff[0][:, 0]) ** 2
    core_down = (origin_ao @ method.mo_coeff[1][:, 0]) ** 2
    return total, core_up - core_down


lsda = dft.UKS(molecule)
lsda.xc = "lda,vwn"
lsda.grids.level = 4
g_total, g_core = gaussian_contact(lsda)
assert abs(g_total / carbon["total"] - 1) < 0.02
assert abs(g_core - carbon["core"]) < 0.01 * abs(carbon["total"])
show("C quintet Gaussian LSDA total", coupling(1.4, g_total, 2), "MHz")
show("C quintet Gaussian LSDA core", coupling(1.4, g_core, 2), "MHz")
hf_total, hf_core = gaussian_contact(scf.UHF(molecule))
show("C quintet UHF total", coupling(1.4, hf_total, 2), "MHz")
show("C quintet UHF core", coupling(1.4, hf_core, 2), "MHz")
print("ALL CHECKS PASSED")
```

It prints:

```
Contact field B/(mu0 M): 0.66667 (dimensionless)
H contact coupling: 1422.8 MHz
C nuclear g factor (rough input): 1.4 (dimensionless)
C valence s energy: -13.629 eV
C free valence s density, all-electron: 20979 nm^-3
C energy shift in outer wall: 1.2712 eV
C wall density, all-electron: 24552 nm^-3
C rc=0.0569 nm; smooth/one/two waves: 167.2 / 24394.2 / 24548.2 nm^-3
C rc=0.0696 nm; smooth/one/two waves: 240.9 / 24148.9 / 24540.3 nm^-3
C rc=0.0809 nm; smooth/one/two waves: 336.2 / 23868.6 / 24517.1 nm^-3
C sp3 quintet, smooth valence: 8.5397 MHz
C sp3 quintet, reconstructed valence: 899.68 MHz
C sp3 quintet, all-electron valence: 904.73 MHz
C sp3 quintet, core polarization: -102.82 MHz
C sp3 quintet, core, first-order formula: -102.81 MHz
C sp3 quintet, all-electron total: 801.91 MHz
C s2p2 triplet, valence s polarization: 148.67 MHz
C s2p2 triplet, core polarization: -153.98 MHz
C s2p2 triplet, total: -5.3129 MHz
C hydrogenic 1s relativistic increase: 0.288 %
Si nuclear g factor (rough input): -1.1 (dimensionless)
Si valence s energy: -10.834 eV
Si free valence s density, all-electron: 31963 nm^-3
Si energy shift in outer wall: 1.5586 eV
Si wall density, all-electron: 40449 nm^-3
Si rc=0.0896 nm; smooth/one/two waves: 33.5 / 40031.0 / 40412.6 nm^-3
Si rc=0.0993 nm; smooth/one/two waves: 42.0 / 39605.8 / 40382.5 nm^-3
Si rc=0.1102 nm; smooth/one/two waves: 59.7 / 39086.5 / 40294.1 nm^-3
Si sp3 quintet, smooth valence: -1.0578 MHz
Si sp3 quintet, reconstructed valence: -1079.4 MHz
Si sp3 quintet, all-electron valence: -1084.2 MHz
Si sp3 quintet, core polarization: 28.693 MHz
Si sp3 quintet, core, first-order formula: 28.686 MHz
Si sp3 quintet, all-electron total: -1055.5 MHz
Si s2p2 triplet, valence s polarization: -3.4898 MHz
Si s2p2 triplet, core polarization: 38.77 MHz
Si s2p2 triplet, total: 35.28 MHz
Si hydrogenic 1s relativistic increase: 1.59 %
C quintet Gaussian LSDA total: 799.14 MHz
C quintet Gaussian LSDA core: -102.45 MHz
C quintet UHF total: 818.54 MHz
C quintet UHF core: -39.577 MHz
ALL CHECKS PASSED
```
